# Stable Scattering Recursion for Evanescent Phonons in Thick Superlattice Layers

## Reflection symmetry and the growing partner

In the harmonic lattice treated here, each cell is coupled equally to its two neighbours. Inside a uniform layer the equation of motion is therefore unchanged when the cell index \(n\) is replaced by \(-n\). If a vibration decays as \(\lambda^n\) with \(|\lambda|<1\), another grows as \(\lambda^{-n}\). A matrix that carries the general vibration across \(N\) cells must therefore contain both \(e^{-\kappa N}\) and \(e^{\kappa N}\), where \(\kappa=-\ln|\lambda|\). Arithmetic with relative rounding error \(\varepsilon\) leaves an absolute error of order \(\varepsilon e^{\kappa N}\) in such a matrix. The transmission is a ratio of fluxes and stays bounded for every \(N\), so this error eventually exceeds it. Finding a way to avoid the growing exponential requires the equations.

## Lattice and modes

Each cell has two displacements, collected in \(u_n=(u_{n1},u_{n2})^T\). Equal springs \(k\) join neighbouring cells, and a rung spring \(g\) joins the two masses of a cell. With \(M=\mathrm{diag}(m_1,m_2)\) and time factor \(e^{-i\omega t}\), Newton's equation is
\[
-\omega^2Mu_n=k(u_{n+1}+u_{n-1}-2u_n)-Gu_n,\qquad
G=g\begin{pmatrix}1&-1\\-1&1\end{pmatrix}.
\]
Division by \(k\) and rearrangement give
\[
u_{n+1}+u_{n-1}=(2-A)u_n,\qquad A=(\omega^2M-G)/k. \tag{1}
\]
Masses and rung springs depend on the material; \(k\) does not. The lattice is lossless, and anharmonic scattering is left out.

Since \(A\) is real and symmetric, it has real orthonormal eigenvectors \(v_j\) with eigenvalues \(a_j\). Inserting \(u_n=v_j\lambda_j^n\) into (1) gives
\[
\lambda_j+\lambda_j^{-1}=2-a_j. \tag{2}
\]
For \(0<a_j<4\) the mode propagates: \(\lambda_j=e^{i\theta_j}\) and \(a_j=2-2\cos\theta_j\). For \(a_j<0\) or \(a_j>4\) it is evanescent, and we choose \(|\lambda_j|<1\). For \(a_j<0\), \(\lambda_j=e^{-\kappa}\) with \(2\cosh\kappa=2-a_j\); for \(a_j>4\), \(\lambda_j\) is negative and the decay alternates in sign.

For a propagating mode we choose \(0<\theta_j<\pi\). Differentiating \(a_j=v_j^TAv_j\) with normalized \(v_j\) gives \(da_j/d\omega=2\omega v_j^TMv_j/k\), because the change of the eigenvector does not contribute at first order. Equation (2) gives \(da_j/d\omega=2\sin\theta_j\,d\theta_j/d\omega\). Hence
\[
\frac{d\omega}{d\theta_j}=\frac{k\sin\theta_j}{\omega\,v_j^TMv_j}>0,
\]
so \(\lambda_j^n\) carries energy to the right.

Let \(V\) have columns \(v_j\) and let \(\Lambda=\mathrm{diag}(\lambda_1,\lambda_2)\). The field in a layer, counted from its reference cell, is
\[
u_n=V(\Lambda^na+\Lambda^{-n}b). \tag{3}
\]

## Conserved flux

Define \(J_n=k\,\mathrm{Im}(u_n^\dagger u_{n+1})\); the mean energy flux is \(\omega J_n/2\). Multiplying (1) by \(u_n^\dagger\) makes the right side real, so
\[
\mathrm{Im}(u_n^\dagger u_{n+1})=-\mathrm{Im}(u_n^\dagger u_{n-1})
=\mathrm{Im}(u_{n-1}^\dagger u_n),
\]
and \(J_n\) is the same at every bond, including bonds between materials.

Orthogonality of \(V\) makes the flux a sum over modes. For a propagating mode,
\[
(a^*e^{-i\theta n}+b^*e^{i\theta n})(ae^{i\theta(n+1)}+be^{-i\theta(n+1)})
\]
has cross terms that are complex conjugates, with a real sum. The flux is \(k\sin\theta(|a|^2-|b|^2)\). For an evanescent mode the squared terms are real, and the cross terms leave
\[
k\,\mathrm{Im}(a^*b\lambda^{-1}+b^*a\lambda)
=k(\lambda^{-1}-\lambda)\mathrm{Im}(a^*b).
\]
One evanescent wave alone carries no flux; a decaying and a growing wave together can carry it by tunnelling.

## Matching and the transfer matrix

Let a layer occupy cells \(n_0+1,\ldots,n_0+N\), with reference cell \(n_0\). Its equations also involve the neighbours \(n_0\) and \(n_0+N+1\), so its expansion holds there too. The next layer has reference cell \(n_0+N\). The two expansions overlap on cells \(n_0+N\) and \(n_0+N+1\), where they must agree:
\[
W'\begin{pmatrix}a'\\b'\end{pmatrix}
=W\begin{pmatrix}\Lambda^Na\\\Lambda^{-N}b\end{pmatrix},\qquad
W=\begin{pmatrix}V&V\\V\Lambda&V\Lambda^{-1}\end{pmatrix}. \tag{4}
\]
Primes denote the next layer. For each mode, \(W\) contains a block with determinant \(\lambda^{-1}-\lambda\), so it is invertible away from band edges, where \(\lambda=\pm1\). Put \(Q=W'^{-1}W\), with \(2\times2\) blocks \(Q_{11},Q_{12},Q_{21},Q_{22}\).

The stack lies between two leads of material A in which both modes propagate. Multiplying the layer maps gives \((a_L,b_L)^T=X(a_0,b_0)^T\), where 0 and \(L\) label the left and right leads. For a wave incident from the right, \(a_0=0\), so \(b_L=X_{22}b_0\) and
\[
b_0=t'b_L,\qquad t'=X_{22}^{-1}. \tag{5}
\]
With \(s_j=\sin\theta_j\) in A, the total transmission is
\[
\mathcal T=\sum_{ij}\frac{s_i}{s_j}|t'_{ij}|^2 .
\]
It is at most 2, one for each incident channel.

## How the transfer matrix fails

Take one barrier of material B with one evanescent mode, \(\lambda_e=e^{-\kappa}\), and one propagating mode. If \(Q^{(1)}\) and \(Q^{(2)}\) belong to its left and right faces, then
\[
X_{22}=Q^{(2)}_{21}\Lambda^NQ^{(1)}_{12}
+Q^{(2)}_{22}\Lambda^{-N}Q^{(1)}_{22}
=e^{\kappa N}pq^T+Y. \tag{6}
\]
Here \(p\) is the evanescent column of \(Q^{(2)}_{22}\), \(q^T\) is the evanescent row of \(Q^{(1)}_{22}\), and \(Y\) stays bounded as \(N\) grows.

Neither vector vanishes. If a mode has projections \(c_0=a+b\) and \(c_1=\lambda a+b/\lambda\) on two successive cells, then \(b=(c_1-\lambda c_0)/(\lambda^{-1}-\lambda)\). Applying this at the two faces, with \(v_{Aj}\) and \(\lambda_{Aj}\) the lead modes, gives
\[
q_j=v_e^Tv_{Aj}\frac{\lambda_{Aj}^{-1}-\lambda_e}{\lambda_e^{-1}-\lambda_e},
\qquad
p_j=v_{Aj}^Tv_e\frac{\lambda_e^{-1}-\lambda_{Aj}}{\lambda_{Aj}^{-1}-\lambda_{Aj}}.
\]
The numerators are nonzero because \(|\lambda_{Aj}|=1\), and \(v_e\) overlaps at least one lead mode.

For \(2\times2\) matrices the adjugate is linear, and \(\det(pq^T)=0\). Therefore
\[
t'=\frac{\mathrm{adj}(pq^T)+e^{-\kappa N}\mathrm{adj}\,Y}
{q^T\mathrm{adj}(Y)p+e^{-\kappa N}\det Y}. \tag{7}
\]
Flux conservation bounds \(t'\), so the denominator cannot approach zero. In a thick barrier \(t'\) approaches rank one but does not vanish, since the denominator is also bounded above; its elements keep oscillating with \(N\) through the phases in \(Y\). The propagating mode of B still transmits. Its contribution to \(X_{22}\) is in \(Y\), beneath a rank-one term larger by \(e^{\kappa N}\).

Suppose the computed block is \(X_{22}+\delta\), with \(\delta\) of order \(\varepsilon e^{\kappa N}\). Then
\[
(X_{22}+\delta)^{-1}=(1+t'\delta)^{-1}t'
\simeq t'-t'\delta t'. \tag{8}
\]
Since \(t'\) is bounded, its absolute error is at most of order \(\varepsilon e^{\kappa N}\). This estimate allows the expansion to fail from about
\[
N_\varepsilon=-\ln\varepsilon/\kappa. \tag{9}
\]

Well beyond this thickness \(Y\) can be neglected beside the rounding noise. Write \(\delta=\varepsilon e^{\kappa N}C\), with \(C\) fixed by individual roundings. Neglecting \(Y\), the computed inverse is
\[
\frac{\mathrm{adj}(pq^T+\varepsilon C)}
{e^{\kappa N}[\varepsilon q^T\mathrm{adj}(C)p+\varepsilon^2\det C]},
\]
which is typically of order \(e^{-\kappa N}/\varepsilon\). The false transmission falls as \(e^{-2\kappa N}/\varepsilon^2\), with a prefactor set by \(C\); in the example below it scatters between some hundreds and some tens of thousands, and for a minority of thicknesses the computed block is exactly singular and cannot be inverted. Taken alone, the result looks like ordinary tunnelling through an opaque wall. A flux check can expose it: the transmission and the reflection computed from the same matrix need not add up to the incident flux. Overflow comes much later, when \(e^{\kappa N}\) exceeds the largest representable number.

## The scattering recursion

The remedy is to relate outgoing amplitudes to incoming ones. For the part of the stack to the left of the current layer's reference cell, define
\[
a=Ta_0+Rb,\qquad b_0=ra_0+T'b. \tag{10}
\]
At the right end of the layer use \(\alpha=\Lambda^Na\) and \(\beta=\Lambda^{-N}b\). The second definition is used as \(b=\Lambda^N\beta\), so no growing power is evaluated:
\[
\alpha=\Lambda^NTa_0+\tilde R\beta,\qquad \tilde R=\Lambda^NR\Lambda^N. \tag{11}
\]
The lower row of (4), \(b'=Q_{21}\alpha+Q_{22}\beta\), becomes
\[
b'=Q_{21}\Lambda^NTa_0+Z\beta,\qquad Z=Q_{22}+Q_{21}\tilde R,
\]
and hence
\[
\beta=Z^{-1}(b'-Q_{21}\Lambda^NTa_0). \tag{12}
\]
The upper row is \(a'=Q_{11}\Lambda^NTa_0+(Q_{12}+Q_{11}\tilde R)\beta\), while \(b_0=ra_0+T'\Lambda^N\beta\). Substituting (12) and collecting the coefficients of \(b'\) and \(a_0\) gives
\[
\begin{aligned}
R_{\rm new}&=(Q_{12}+Q_{11}\tilde R)Z^{-1},\\
T_{\rm new}&=(Q_{11}-R_{\rm new}Q_{21})\Lambda^NT,\\
r_{\rm new}&=r-T'\Lambda^NZ^{-1}Q_{21}\Lambda^NT,\\
T'_{\rm new}&=T'\Lambda^NZ^{-1}.
\end{aligned}\tag{13}
\]
Start in the left lead with \(N=0\), \(T=T'=1\) and \(R=r=0\). After the last interface \(T'=t'\). All thickness-dependent factors have modulus at most 1; an evanescent factor that underflows to zero does so harmlessly.

### Can the inverse fail?

Suppose \(Z\beta=0\) with \(\beta\ne0\). Set \(a_0=0\) and \(b'=0\), and continue the next material to infinity on the right. The field then has no incoming waves. Its flux is \(-k\sum_js_j|b_{0j}|^2\) on the left and \(k\sum_{\rm prop}\sin\theta'_j|a'_j|^2\ge0\) on the right. Equality forces \(b_0=0\). The field vanishes on two neighbouring lead cells, and (1) makes it vanish everywhere, contradicting \(\beta\ne0\). Thus \(Z\) is invertible. The proof needs both lead channels open; with a closed one, a bound state could carry zero flux.

For one barrier the inverse is also bounded uniformly in \(N\). As \(N\to\infty\), only the propagating element of \(\tilde R\) survives, with value \(\rho=e^{2i\theta N}R_{pp}\). For a propagating wave sent from B towards the left lead, flux conservation gives
\[
1-|R_{pp}|^2=\frac{\sum_js_j|b_{0j}|^2}{\sin\theta\,|b_p|^2}>0,
\]
because \(b_0=0\) would again erase the field. A null vector of the limiting \(Z\) would require
\[
\sin\theta(|\rho|^2-1)|\beta_p|^2=\sum_js_j|a'_j|^2.
\]
The left side is not positive and the right side is not negative, so both vanish. Then \(a'=b'=0\), and the field is zero. The limiting \(Z\) is invertible for every phase of \(\rho\); since these phases form a closed circle, its determinant has a positive minimum modulus. The finitely many thinner barriers are covered by the first proof.

This uniform bound is not proved for many layers. Sharp resonances can bring \(Z\) close to singularity and make the answer sensitive to its input.

## A barrier with one open mode

Use reduced units \(k=m=1\), with frequency in \(\sqrt{k/m}\). Material A has masses \((1,1)\) and \(g=0.1\); B has masses \((1,2)\) and \(g=1\). At \(\omega=1\), A has \(a=0.8\) and \(1\), so both channels propagate. In B,
\[
A_B=\begin{pmatrix}0&1\\1&1\end{pmatrix},\qquad
a^2-a-1=0,
\]
with roots \(-0.61803\) and \(1.61803\). The negative root gives \(2\cosh\kappa=2.61803\), hence \(\lambda_e=0.46431\) and \(\kappa=0.76720\) per cell. In double precision \(-\ln\varepsilon=36.04\), while the logarithm of the largest number is 709.78. Therefore
\[
N_\varepsilon=\frac{36.04}{0.76720}\simeq47,\qquad
N_{\rm overflow}\simeq\frac{709.78}{0.76720}\simeq925.
\]

The total transmissions are:

| \(N\) | Recursion | Transfer matrix |
|---:|---:|---:|
| 20 | 0.945378 | 0.945378 |
| 40 | 0.881481 | 0.881509 |
| 50 | 0.995358 | 0.689803 |
| 60 | 0.907249 | \(1.1\times10^{-6}\) |
| 100 | 0.982414 | \(2.8\times10^{-33}\) |
| 1000 | 0.966141 | not a number |

At \(N=40\) the absolute error in \(\mathcal T\) is \(2.7\times10^{-5}\), whereas \(\varepsilon e^{\kappa N}\) is about \(5\times10^{-3}\). The prefactor is small here, and (9) marks a scale rather than a sharp boundary. From 60 to 100 cells the false transmission falls by a factor \(2.6\times10^{-27}\); \(e^{-2\kappa\cdot40}\) is \(2.2\times10^{-27}\). Rounding noise fixes the prefactor, which can differ between thicknesses, so such close agreement is not guaranteed.

An independent reference follows from solving (1) for all cells together as a banded linear system, with outgoing-wave conditions in the leads. This uses no layer modes, but its cost grows with thickness. For \(N=12\) to 36, the largest error in an element of the transfer-matrix \(t'\) was averaged logarithmically over seven frequencies within 0.003 of \(\omega=1\). A straight-line fit gives a growth rate of about 0.77 per cell, in agreement with \(\kappa\).

For barriers of 1 to 400 cells, the largest element among \(Z^{-1}\) and the matrices in (13) is 2.15. This is the element of \(R\) that relates the outgoing evanescent wave in B to the incoming one at the left face. Its modulus is \(1/\lambda_e=2.154\). Outgoing lead waves have \(|u_0|=|u_1|\), and the outgoing propagating B wave has equal modulus on both cells, so \(|a+b|=|\lambda_ea+b/\lambda_e|\), which gives \(|a/b|=1/\lambda_e\). Flux conservation does not limit it to 1: the flux of such a pair is \(k(\lambda_e^{-1}-\lambda_e)\,\mathrm{Im}(a^*b)\), not a difference of squared amplitudes.

The true transmissions in the table lie below 1, although two channels are open in the leads. Equation (7) explains the loss of one channel: \(\det t'=1/\det X_{22}\) decays as \(e^{-\kappa N}\), apart from a bounded oscillation, while the larger singular value does not vanish. The second channel closes and the first stays open, with a transmission of at most 1. How close it comes to 1 depends on the interfaces and the thickness.

The failure depends on frequency. The evanescent B mode reaches its band edge when \(\det A_B=0\):
\[
(\omega^2-1)(2\omega^2-1)-1=\omega^2(2\omega^2-3)=0,
\]
so \(\omega=\sqrt{3/2}=1.22474\). Just below it, \(2\cosh\kappa\simeq2+\kappa^2\) gives \(\kappa\simeq\sqrt{-a}\), and \(N_\varepsilon\) becomes large. Just above it both B modes propagate and this exponential error disappears. At the edge itself \(W\) is singular, and the mode basis must be replaced.

## Several barriers

Dividing a thick barrier into several that are still opaque to the evanescent mode, \(\kappa N_B\gg1\), does not protect the transfer product. Each such layer contributes a factor of order \(e^{\kappa N_B}\), and the exponents add, apart from a correction per period set by the spacer: for 20-cell barriers and spacers of 1 to 10 cells the growth exponent per period lies between 0.83 and 1.0 of \(\kappa N_B\). Barriers of one or two cells are different, because tunnelling through them can form minibands in which no mode of the periodic stack grows. At \(\omega=1\), 120 one-cell barriers separated by single cells of A give the correct \(\mathcal T=1.44294\) by the transfer matrix in double precision, whereas with ten-cell spacers the growth is again close to \(e^{120\kappa}\). For barriers of 20 cells separated by 10 cells of A, the results are:

| Barriers | Recursion | Transfer matrix |
|---:|---:|---:|
| 1 | 0.945378 | 0.945378 |
| 2 | 0.844660 | 0.844726 |
| 3 | 0.734690 | \(1.7\times10^{-5}\) |
| 6 | 0.521607 | \(3.1\times10^{-45}\) |

Two barriers have exponent \(40\kappa=30.7\), below 36.04; three have \(60\kappa=46.0\), above it. For six, \(120\kappa=92.06\), and the logarithm of the largest element of \(X_{22}\) is 91.30. Spacers and interfaces change the growth little in this case.

The factor \(e^{92.06}\) is about \(10^{40}\), so roughly 40 decimal digits are lost. A cell-by-cell transfer product carried out with 60 digits gives 0.521607, the recursion's value. The transfer equations are correct; their use in double precision is at fault.

For six barriers, the symmetric lead channel contributes 0.4927 and the antisymmetric one 0.0289. The propagating eigenvector of B is proportional to \((1,1.618)\). Its squared overlap with the symmetric vector \((1,1)/\sqrt2\) is
\[
\frac{(1+1.618)^2}{2(1+1.618^2)}\simeq0.947,
\]
which accounts qualitatively for the imbalance. The ratio of the two overlaps is \(0.9472/0.0528=17.9\), and the ratio of the transmissions is 17.0. The remainder comes from the matching at the outer face. When the rank-one term dominates, \(t'\propto\mathrm{adj}(pq^T)\), and with reciprocity the ratio is \(s_{\rm sym}|q_{\rm anti}|^2/(s_{\rm anti}|q_{\rm sym}|^2)=17.94\,(0.8660/0.8)(0.6584/0.7513)=17.02\), where the last factor is the ratio of \(1+\lambda_e^2-2\lambda_e\cos\theta_j\) for the two channels. Interference inside the stack changes the total transmission but not this ratio. In a coherent Landauer calculation, the spectral heat current is proportional to \(\mathcal T(\omega)\). The false zero would therefore remove a real conducting channel from the heat current.
